# Radiative exchange from surface currents: a trace formula with error analysis: verification in Python

```python
"""Radiative exchange of two lossy bodies from surface currents.

Result under test:  T = 4 Tr[L1 W21^+ L2 W21],  L = -(G + G^+)/2,
W = inverse(G0 + G1 + G2).  G0, G1, G2 are Galerkin matrices of the fields
that surface currents (J, M) make in vacuum, medium 1 and medium 2.
T(omega, kz) is the photon transmission between two long wires whose
fields vary as exp(i kz z - i omega t).
Lengths are in micrometres, wavenumbers k0 and kz in 1/micrometre.
H and J are multiplied by the vacuum impedance.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import kv, jv, jvp, hankel1, h1vp


def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def polygon_area(p):
    q = np.roll(p, -1, axis=0)
    return 0.5 * np.sum(p[:, 0] * q[:, 1] - p[:, 1] * q[:, 0])


def contour(half_x, half_y, power, centre_x, n):
    """Counterclockwise polygon with the area of the smooth superellipse."""
    def shape(m):
        angle = 2 * np.pi * (np.arange(m) + 0.5) / m
        c, s = np.cos(angle), np.sin(angle)
        r = (np.abs(c / half_x)**power + np.abs(s / half_y)**power)**(-1 / power)
        return np.column_stack((r * c, r * s))
    p = shape(n)
    p = p * np.sqrt(polygon_area(shape(4000)) / polygon_area(p))
    return p + np.array([centre_x, 0.0])


def singular_rules():
    """Rules on the unit square: log singularity on diagonal, or at a corner."""
    y, w = gauss01(6)
    a, wa = y**2, 2 * y * w
    b, wb = y**3, 3 * y**2 * w
    A, B = [m.ravel() for m in np.meshgrid(a, b, indexing="ij")]
    weight = np.outer(wa, wb).ravel() * A
    diagonal = (np.r_[A, A * (1 - B)], np.r_[A * (1 - B), A], np.r_[weight, weight])
    A, B = [m.ravel() for m in np.meshgrid(a, y, indexing="ij")]
    weight = np.outer(wa, w).ravel() * A
    corner = (np.r_[A, A * B], np.r_[A * B, A], np.r_[weight, weight])
    return diagonal, corner


class Surface:
    """Panels of one or more closed contours, with all pair quadratures."""

    def __init__(self, contours):
        self.start = np.vstack(contours)
        end = np.vstack([np.roll(c, -1, axis=0) for c in contours])
        self.edge = end - self.start
        self.n = n = len(self.start)
        self.length = np.hypot(self.edge[:, 0], self.edge[:, 1])
        self.tangent = self.edge / self.length[:, None]
        self.normal = np.column_stack((self.tangent[:, 1], -self.tangent[:, 0]))
        following, offset = [], 0
        for c in contours:
            following.append(offset + np.roll(np.arange(len(c)), -1))
            offset += len(c)
        self.next = np.concatenate(following)
        self.prev = np.empty(n, dtype=int)
        self.prev[self.next] = np.arange(n)
        own = np.arange(n)
        self.slope = np.zeros((n, n))
        self.slope[own, own] = -1 / self.length
        self.slope[own, self.next] = 1 / self.length
        near = np.eye(n, dtype=bool)
        near[own, self.next] = True
        near[self.next, own] = True
        x, w = gauss01(4)
        u, v = [m.ravel() for m in np.meshgrid(x, x, indexing="ij")]
        diagonal, corner = singular_rules()
        c1, c2, wc = corner
        far_a, far_b = np.nonzero(~near)
        self.groups = []
        self.add_group(far_a, far_b, u, v, np.outer(w, w).ravel())
        self.add_group(own, own, *diagonal)
        self.add_group(own, self.next, 1 - c1, c2, wc)
        self.add_group(self.next, own, c1, 1 - c2, wc)
        low = min(g[2].min() for g in self.groups)
        high = max(g[2].max() for g in self.groups)
        self.log_grid = np.linspace(low - 0.01, high + 0.01, 400)

    def add_group(self, ia, ib, u, v, w):
        shift = (self.start[ia] - self.start[ib])[:, None, :]
        R = (shift + self.edge[ia][:, None, :] * u[None, :, None]
             - self.edge[ib][:, None, :] * v[None, :, None])
        rho2 = np.sum(R**2, axis=2)
        source = np.einsum("pqc,pc->pq", R, self.normal[ib]) / rho2
        observer = np.einsum("pqc,pc->pq", R, self.normal[ia]) / rho2
        source[ia == ib] = 0.0
        observer[ia == ib] = 0.0
        hats = np.column_stack(((1 - u) * (1 - v), (1 - u) * v, u * (1 - v), u * v))
        self.groups.append((ia, ib, 0.5 * np.log(rho2), source, observer,
                            hats * w[:, None]))

    def hat_matrix(self, Y):
        first = Y[0] + Y[1][:, self.prev]
        second = Y[2] + Y[3][:, self.prev]
        return first + second[self.prev, :]

    def green(self, eps, k0, kz):
        """Unknown order: J axial, J transverse, M axial, M transverse."""
        n = self.n
        q = -1j * np.sqrt(eps * k0**2 - kz**2 + 0j)
        r = np.exp(self.log_grid)
        table = np.column_stack((kv(0, q * r), -q * r * kv(1, q * r))) / (2 * np.pi)
        spline = CubicSpline(self.log_grid, table)
        single = np.zeros((4, n, n), dtype=complex)
        by_source = np.zeros((2, n, n), dtype=complex)
        by_observer = np.zeros((2, n, n), dtype=complex)
        for ia, ib, log_rho, source, observer, hats in self.groups:
            value = spline(log_rho)
            area = (self.length[ia] * self.length[ib])[:, None]
            single[:, ia, ib] = ((value[..., 0] @ hats) * area).T
            t = ((value[..., 1] * source) @ hats) * area
            by_source[0, ia, ib] = t[:, 0] + t[:, 2]
            by_source[1, ia, ib] = t[:, 1] + t[:, 3]
            t = ((value[..., 1] * observer) @ hats) * area
            by_observer[0, ia, ib] = t[:, 0] + t[:, 1]
            by_observer[1, ia, ib] = t[:, 2] + t[:, 3]
        P = single.sum(axis=0)
        D = self.slope
        tx, ty = self.tangent[:, 0], self.tangent[:, 1]
        parallel = np.outer(tx, tx) + np.outer(ty, ty)
        cross = np.outer(ty, tx) - np.outer(tx, ty)
        zero = np.zeros((n, n))
        vector = np.block([[P, zero], [zero, self.hat_matrix(parallel * single)]])
        charge = np.block([[kz**2 * P, -1j * kz * P @ D],
                           [1j * kz * D.T @ P, D.T @ P @ D]])
        k_zt = by_source[0] + by_source[1][:, self.prev]
        k_tz = -(by_observer[0] + by_observer[1][self.prev, :])
        k_tt = 1j * kz * self.hat_matrix(cross * single)
        curl = np.block([[zero, k_zt], [k_tz, k_tt]])
        return np.block([[1j * (k0 * vector - charge / (eps * k0)), -curl],
                         [curl, 1j * (eps * k0 * vector - charge / k0)]])


class Pair:
    def __init__(self, c1, c2):
        self.outside = Surface([c1, c2])
        self.body1, self.body2 = Surface([c1]), Surface([c2])
        n1, n = len(c1), len(c1) + len(c2)
        self.index1 = np.concatenate([b * n + np.arange(n1) for b in range(4)])
        self.index2 = np.concatenate([b * n + np.arange(n1, n) for b in range(4)])

    def response(self, eps1, eps2, k0, kz):
        G1 = self.body1.green(eps1, k0, kz)
        G2 = self.body2.green(eps2, k0, kz)
        total = self.outside.green(1.0, k0, kz)
        total[np.ix_(self.index1, self.index1)] += G1
        total[np.ix_(self.index2, self.index2)] += G2
        columns = np.eye(len(total))[:, self.index1]
        W21 = np.linalg.solve(total, columns)[self.index2]
        return -0.5 * (G1 + G1.conj().T), -0.5 * (G2 + G2.conj().T), W21

    def transmission(self, eps1, eps2, k0, kz):
        L1, L2, W21 = self.response(eps1, eps2, k0, kz)
        return 4 * np.sum((L2 @ W21 @ L1) * W21.conj()).real


def multipole_transmission(radius, distance, eps, k0, kz, order):
    """Two equal round wires, from cylindrical waves and their scattering."""
    kap0 = np.sqrt(k0**2 - kz**2 + 0j)
    kap1 = np.sqrt(eps * k0**2 - kz**2 + 0j)

    def tangential(m, Z, dZ, kap, permittivity):
        f = 1j / kap**2
        mix = f * 1j * m * kz / radius * Z
        return np.array([[Z, 0], [0, Z], [mix, -f * k0 * dZ],
                         [f * permittivity * k0 * dZ, mix]])

    ms = np.arange(-order, order + 1)
    size = 2 * len(ms)
    t = np.zeros((size, size), dtype=complex)
    x0, x1 = kap0 * radius, kap1 * radius
    for i, m in enumerate(ms):
        incident = tangential(m, jv(m, x0), kap0 * jvp(m, x0), kap0, 1.0)
        scattered = tangential(m, hankel1(m, x0), kap0 * h1vp(m, x0), kap0, 1.0)
        inside = tangential(m, jv(m, x1), kap1 * jvp(m, x1), kap1, eps)
        solution = np.linalg.solve(np.hstack((scattered, -inside)), -incident)
        t[2 * i:2 * i + 2, 2 * i:2 * i + 2] = solution[:2]
    shift = ms[None, :] - ms[:, None]
    base = hankel1(shift, kap0 * distance)
    U21 = np.kron(base, np.eye(2))
    U12 = np.kron(base * (-1.0)**np.abs(shift), np.eye(2))
    if kz < k0:
        half = -0.5 * (t + t.conj().T)
        absorb, emit = half - t.conj().T @ t, half - t @ t.conj().T
    else:
        # evanescent case: pass to real modified Bessel waves I and K
        phase = np.repeat(np.exp(0.5j * np.pi * ms), 2)
        t = 2 / (1j * np.pi) * t / phase[:, None] / phase[None, :]
        factor = 0.5j * np.pi * phase[:, None] * phase[None, :]
        U21, U12 = U21 * factor, U12 * factor
        absorb = emit = (t - t.conj().T) / 2j
    X = np.linalg.solve(np.eye(size) - U21 @ t @ U12 @ t, U21)
    return 4 * np.trace(absorb @ X @ emit @ X.conj().T).real


def tested_volume_sources(surface, eps, k0, kz):
    """Surface-tested fields of point dipoles filling a body centred at 0."""
    a, wa = gauss01(6)
    b, wb = gauss01(3)
    p0, p1 = surface.start, surface.start + surface.edge
    twice_area = p0[:, 0] * p1[:, 1] - p0[:, 1] * p1[:, 0]
    mixed = (p0[:, None, :] * (1 - b)[None, :, None]
             + p1[:, None, :] * b[None, :, None])
    points = (mixed[:, None, :, :] * a[None, :, None, None]).reshape(-1, 2)
    weights = (twice_area[:, None, None] * (wa * a)[None, :, None]
               * wb[None, None, :]).ravel()
    x, w = gauss01(16)
    sites = (p0[:, None, :] + surface.edge[:, None, :] * x[None, :, None]).reshape(-1, 2)
    tx = np.repeat(surface.tangent[:, 0], len(x))[:, None]
    ty = np.repeat(surface.tangent[:, 1], len(x))[:, None]
    X = sites[:, 0][:, None] - points[:, 0][None, :]
    Y = sites[:, 1][:, None] - points[:, 1][None, :]
    rho = np.hypot(X, Y)
    k2 = eps * k0**2
    q = -1j * np.sqrt(k2 - kz**2 + 0j)
    g = kv(0, q * rho) / (2 * np.pi)
    first = -q * kv(1, q * rho) / (2 * np.pi * rho)
    second = (q**2 * g - 2 * first) / rho**2
    gx, gy, gz = X * first, Y * first, 1j * kz * g
    hxy = X * Y * second
    hess = [[first + X**2 * second, hxy, 1j * kz * gx],
            [hxy, first + Y**2 * second, 1j * kz * gy],
            [1j * kz * gx, 1j * kz * gy, -kz**2 * g]]
    curls = [(0 * g, gz, -gy), (-gz, 0 * g, gx), (gy, -gx, 0 * g)]
    along = [tx, ty, 0.0]

    def panel_sum(F, weight):
        F = F.reshape(surface.n, len(x), -1)
        return np.einsum("nqs,q->ns", F, weight) * surface.length[:, None]

    def hat_sum(F):
        return panel_sum(F, w * (1 - x)) + panel_sum(F, w * x)[surface.prev]

    result = []
    for p in range(3):
        e_z = 1j * k0 * ((p == 2) * g + hess[2][p] / k2)
        e_t = 1j * k0 * (along[p] * g + (tx * hess[0][p] + ty * hess[1][p]) / k2)
        h = curls[p]
        tested = np.vstack((panel_sum(e_z, w), hat_sum(e_t),
                            panel_sum(h[2], w), hat_sum(tx * h[0] + ty * h[1])))
        result.append(tested * np.sqrt(k0 * eps.imag * weights)[None, :])
    return np.hstack(result)


def poynting_absorption(surface, currents):
    """Sum over sources of Re closed integral n.(M x J*)."""
    j_z, j_t, m_z, m_t = np.split(currents, 4)
    j_mid = 0.5 * (j_t + j_t[surface.next])
    m_mid = 0.5 * (m_t + m_t[surface.next])
    density = (m_mid * j_z.conj() - m_z * j_mid.conj()).real
    return np.sum(surface.length[:, None] * density)


# Rough typical InP parameters; wavenumbers in 1/cm
EPS_INF, NU_TO, NU_LO, DAMPING = 9.6, 304.0, 345.0, 4.0
CARRIERS_CM3, MASS_RATIO, MOBILITY_CM2 = 1e16, 0.08, 4000.0
LATTICE_NM = 0.59


def inp(nu, damping=DAMPING, carriers=0.0):
    eps = EPS_INF * (1 + (NU_LO**2 - NU_TO**2) / (NU_TO**2 - nu**2 - 1j * damping * nu))
    omega = 2 * np.pi * const.c * 100 * nu
    mass = MASS_RATIO * const.m_e
    plasma2 = carriers * 1e6 * const.e**2 / (const.epsilon_0 * mass)
    rate = const.e / (mass * MOBILITY_CM2 * 1e-4)
    return eps - plasma2 / (omega * (omega + 1j * rate))


def vacuum_k(nu):
    return 2 * np.pi * nu * 1e-4


# ---- tests against cylindrical multipoles, propagating and evanescent waves
nu_test = 330.0
eps_test, k_test = inp(nu_test), vacuum_k(nu_test)
print(f"test wavenumber {nu_test:.0f} 1/cm, k0 = {k_test:.4f} 1/um")
print(f"test permittivity {eps_test.real:.3f} + {eps_test.imag:.3f} i")
round_pair = Pair(contour(1, 1, 2, 0, 40), contour(1, 1, 2, 3, 40))
print("round wires: radius 1 um, axis distance 3 um")
for ratio in (0.6, 5.0):
    kz = ratio * k_test
    bem = round_pair.transmission(eps_test, eps_test, k_test, kz)
    exact = multipole_transmission(1.0, 3.0, eps_test, k_test, kz, 6)
    print(f"  kz/k0={ratio:.1f}: T surface {bem:.5e}, multipole {exact:.5e}")
    assert abs(bem / exact - 1) < 0.03

# ---- explicit volume sources in a noncircular body
shape1 = contour(0.8, 0.8, 4, 0, 32)
shape2 = contour(0.6, 1.0, 2, 1.9, 32)
pair = Pair(shape1, shape2)
kz = 1.5
L1, L2, W21 = pair.response(eps_test, eps_test, k_test, kz)
trace_value = 4 * np.sum((L2 @ W21 @ L1) * W21.conj()).real
sources = tested_volume_sources(pair.body1, eps_test, k_test, kz)
sampled_value = 4 * poynting_absorption(pair.body2, W21 @ sources)
matrix_ratio = np.sum(np.abs(sources)**2) / np.trace(L1).real
print(f"rounded square and ellipse, gap 0.5 um, kz = {kz} 1/um")
print(f"  T from trace          {trace_value:.5e}")
print(f"  T from volume sources {sampled_value:.5e}")
print(f"  dipole sources {sources.shape[1]}, unknowns {2 * sources.shape[0]}")
print(f"  Tr C1 / Tr L1 = {matrix_ratio:.3f} (inside / all space)")
assert abs(sampled_value / trace_value - 1) < 0.05
assert 0.2 < matrix_ratio < 0.8
reverse = Pair(shape2, shape1).transmission(eps_test, eps_test, k_test, kz)
print(f"  reciprocity error {abs(reverse / trace_value - 1):.1e}")
assert abs(reverse / trace_value - 1) < 1e-5
for L in (L1, L2):
    eigenvalues = np.linalg.eigvalsh(L)
    assert eigenvalues[0] > -1e-4 * eigenvalues[-1]

# ---- worked example: two InP wires near room temperature
temperature = 300.0


def example_pair(n):
    return Pair(contour(0.25, 0.25, 4, 0.0, n), contour(0.20, 0.30, 2, 0.65, n))


def thermal_weight(nu):
    """hbar omega dn/dT / (2 pi) times d omega / d nu, in W/K per 1/cm."""
    x = const.h * const.c * 100 * nu / (const.k * temperature)
    return const.k * x**2 * np.exp(x) / np.expm1(x)**2 * const.c * 100


def spectrum(system, kz, nus, **options):
    return np.array([system.transmission(inp(nu, **options), inp(nu, **options),
                                         vacuum_k(nu), kz) for nu in nus])


wires = example_pair(24)
step_nu = 2.0
nus = np.arange(296.0, 352.1, step_nu)
weights = thermal_weight(nus)
log_step = 0.65
kzs = 0.04 * np.exp(log_step * np.arange(11))
T_map = np.array([spectrum(wires, kz, nus) for kz in kzs])
assert T_map.min() > 0


def integrate_kz(values, k, step):
    """Integral over positive kz, trapezoid in log(kz), flat below first."""
    f = values * k[:, None]
    return step * (f.sum(axis=0) - 0.5 * (f[0] + f[-1])) + k[0] * values[0]


channels = integrate_kz(T_map, kzs, log_step) / np.pi
coarse = integrate_kz(T_map[::2], kzs[::2], 2 * log_step) / np.pi
spectral = weights * channels * 1e6
conductance = step_nu * spectral.sum()
conductance_coarse = step_nu * np.sum(weights * coarse) * 1e6
kz_change = conductance_coarse / conductance - 1
assert abs(kz_change) < 0.05

body1, body2 = wires.body1.start, wires.body2.start
gap = body2[:, 0].min() - body1[:, 0].max()
height = np.ptp(body1[:, 1])
peak = int(np.argmax(spectral))
print(f"InP: eps_inf {EPS_INF}, TO {NU_TO:.0f}, LO {NU_LO:.0f} 1/cm")
print(f"InP damping {DAMPING:.0f} 1/cm; temperature {temperature:.0f} K")
print(f"wire 1 height {1e3 * height:.1f} nm, mesh gap {1e3 * gap:.1f} nm")
print(f"band {nus[0]:.0f} to {nus[-1]:.0f} 1/cm, step {step_nu:.0f} 1/cm")
print(f"kz from {kzs[0]:.3f} to {kzs[-1]:.2f} 1/um, {len(kzs)} values")
print("nu (1/cm), spectral conductance (nW/(m K) per 1/cm), kz grid too coarse well below the peak:")
for i in range(0, len(nus), 4):
    print(f"  {nus[i]:.0f}  {1e9 * spectral[i]:.4g}")
print(f"peak at {nus[peak]:.0f} 1/cm: {1e9 * spectral[peak]:.4g} nW/(m K) per 1/cm")
eps_peak = inp(nus[peak])
print(f"permittivity at peak {eps_peak.real:.3f} + {eps_peak.imag:.3f} i")
print(f"k0 times gap at peak {vacuum_k(nus[peak]) * gap:.4f}")
print(f"largest transmission on grid {T_map.max():.4f}")
print(f"band conductance {1e9 * conductance:.4g} nW/(m K)")
print(f"change with half the kz points {100 * kz_change:.2f} %")
black = 4 * const.Stefan_Boltzmann * temperature**3 * height * 1e-6
print(f"blackbody strip of wire-1 height {1e9 * black:.4g} nW/(m K)")
print(f"wire pair / blackbody strip {conductance / black:.3f}")

# ---- neglected effects at a single kz, not a measure of the kz integral:
# the damping shift changes sign with kz, and carriers also add exchange
# below the band, which the in-band change leaves out.
# The squared lattice ratio covers bulk phonon dispersion only; changes of
# the surface response can enter linearly in lattice constant / gap.
kz_ref = 5.0
reference = np.sum(weights * spectrum(wires, kz_ref, nus))
finer = np.sum(weights * spectrum(example_pair(40), kz_ref, nus))
damped = np.sum(weights * spectrum(wires, kz_ref, nus, damping=1.2 * DAMPING))
doped = np.sum(weights * spectrum(wires, kz_ref, nus, carriers=CARRIERS_CM3))
low, high = np.arange(25.0, 286.0, 20.0), np.arange(373.0, 1000.0, 40.0)
outside = (20 * np.sum(thermal_weight(low) * spectrum(wires, kz_ref, low))
           + 40 * np.sum(thermal_weight(high) * spectrum(wires, kz_ref, high)))
assert abs(finer / reference - 1) < 0.08
print(f"checks at kz = {kz_ref:.0f} 1/um, change of band integral:")
print(f"  40 instead of 24 panels per wire {100 * (finer / reference - 1):.2f} %")
print(f"  damping raised by 20 %           {100 * (damped / reference - 1):.2f} %")
print(f"  carriers {CARRIERS_CM3:.0e} 1/cm3         {100 * (doped / reference - 1):.2f} %")
print(f"  outside the band (steep upper tail missed)   {100 * outside / (step_nu * reference):.2f} %")
print(f"(lattice constant / gap)^2 {(LATTICE_NM / (1e3 * gap))**2:.1e}")
molecule = 28 * const.atomic_mass
gas_per_pascal = 6 * np.sqrt(const.k / (8 * np.pi * molecule * temperature))
pressure = conductance / (gas_per_pascal * height * 1e-6)
print(f"N2 pressure of equal gas conduction {pressure / const.torr:.3g} Torr")
print("all assertions hold")
```

Output:

```
test wavenumber 330 1/cm, k0 = 0.2073 1/um
test permittivity -5.798 + 1.233 i
round wires: radius 1 um, axis distance 3 um
  kz/k0=0.6: T surface 5.19365e-03, multipole 5.19361e-03
  kz/k0=5.0: T surface 3.79244e-02, multipole 3.79195e-02
rounded square and ellipse, gap 0.5 um, kz = 1.5 1/um
  T from trace          7.62745e-02
  T from volume sources 7.62653e-02
  dipole sources 1728, unknowns 256
  Tr C1 / Tr L1 = 0.490 (inside / all space)
  reciprocity error 3.3e-16
InP: eps_inf 9.6, TO 304, LO 345 1/cm
InP damping 4 1/cm; temperature 300 K
wire 1 height 503.3 nm, mesh gap 197.7 nm
band 296 to 352 1/cm, step 2 1/cm
kz from 0.040 to 26.61 1/um, 11 values
nu (1/cm), spectral conductance (nW/(m K) per 1/cm), kz grid too coarse well below the peak:
  296  0.7104
  304  27.6
  312  108.1
  320  91.64
  328  110.9
  336  368.1
  344  266.7
  352  3.668
peak at 340 1/cm: 1279 nW/(m K) per 1/cm
permittivity at peak -1.380 + 0.644 i
k0 times gap at peak 0.0422
largest transmission on grid 1.6002
band conductance 1.128e+04 nW/(m K)
change with half the kz points 0.41 %
blackbody strip of wire-1 height 3082 nW/(m K)
wire pair / blackbody strip 3.659
checks at kz = 5 1/um, change of band integral:
  40 instead of 24 panels per wire -0.43 %
  damping raised by 20 %           -6.64 %
  carriers 1e+16 1/cm3         1.77 %
  outside the band (steep upper tail missed)   0.03 %
(lattice constant / gap)^2 8.9e-06
N2 pressure of equal gas conduction 0.141 Torr
all assertions hold
```
